Overhauser instability of the paramagnetic electron gas

To be shown: with the unscreened Coulomb interaction, the doubly occupied Fermi sphere of plane waves is a local minimum of the Hartree-Fock (HF) energy at no density. The screening length is carried as a parameter throughout.

1. Premises

Hartree atomic units are used: lengths are in a₀ and energies in E_h. N electrons occupy a periodic box of volume Ω, and Ω → ∞ at fixed density n = N/Ω = k_F³/(3π²). With 1/n = 4πr_s³/3, the Fermi wave number is k_F = (9π/4)^(1/3)/r_s. The interaction and its Fourier transform are

v(r) = e^(−κr)/r,   ṽ(q) = 4π/(q² + κ²).

The screening length is λ = 1/κ, and μ = κ/k_F. The Coulomb case is κ = 0. The symbol ∫_k means ∫d³k/(2π)³.

A uniform neutralising background interacts through the same v, so it cancels the Hartree energy of any state of uniform density. The admitted states are single determinants whose orbitals may mix spin up and spin down. For uniform density their energy is

E = T − ½ Σ_σσ′ ∬ v(r − r′) |γ_σσ′(r, r′)|² d³r d³r′,   (1)

where T is the kinetic energy and γ is the one-particle density matrix.

The reference state fills all plane waves with k < k_F for both spins. It is translation invariant, so its Fock operator is diagonal in plane waves. It therefore solves the HF equations, with orbital energies

ε(k) = k²/2 + ε_x(k),   ε_x(k) = −∫_k′ ṽ(k − k′) over k′ < k_F.   (2)

2. The spin-mixing rotation

Take Q along the z axis with |Q| = 2k_F. Pair the plane wave (p − Q/2, ↑) with (p + Q/2, ↓), that is, k↑ with (k + Q)↓. Write p = k_F(ρ, z), where ρ is a dimensionless transverse vector.

The up member is occupied if ρ² + (z − 1)² < 1, and the down member if ρ² + (z + 1)² < 1. These two spheres touch at p = 0. In their union M, given by ρ² + z² < 2|z|, each pair has one occupied and one empty member. Their wave numbers are k_F x₋ and k_F x₊ respectively, with

x±² = ρ² + (1 ± |z|)².

For each p in M replace the occupied orbital by

cos θ_p (occupied) + sin θ_p (empty),   |θ_p| ≤ π/4.

Different pairs share no plane wave, so the orbitals stay orthonormal. The two components of an orbital have opposite spins and do not interfere in the charge density. The density stays uniform and (1) applies. Define

w_p = sin θ_p cos θ_p,   t_p = sgn(z) sin²θ_p.

The transverse spin density is ⟨σ_x + iσ_y⟩ = 2e^(iQ·r) ∫_p w_p, a spiral. To first order the rotation creates single excitations with ΔS_z = ±1 from a closed shell, so it is a triplet variation.

3. The energy change

Equation (1) is quadratic in γ. The part of ΔE linear in δγ is the trace of δγ with the Fock operator. Each pair moves the weight sin²θ_p from its occupied to its empty member, so this part is Ω∫_p D sin²θ, with

D(p) = ε(k_F x₊) − ε(k_F x₋).

The quadratic part is the exchange term of (1) evaluated with δγ. Up to phase factors, δγ↑↓ and δγ↓↑ equal ∫_p w_p e^(ip·(r − r′)), while δγ↑↑ and δγ↓↓ equal the same integral with t in place of w. Define

X[f] = ∫_p ∫_p′ ṽ(p − p′) f_p f_p′ = ∫d³r v(r) |∫_p f_p e^(ip·r)|² ≥ 0.

Each of the four spin components carries the factor −½, so

ΔE/Ω = ∫_p D sin²θ − X[w] − X[t].   (3)

There is no term of first order in θ. Since sin²θ = w² + sin⁴θ, the second variation is

W = K − X[w],   K = ∫_p D w².   (4)

Step 4 shows that D > 0. Also cos²θ ≥ ½ gives sin²θ ≤ 2w². Dropping the non-positive term −X[t] then gives a bound at finite amplitude:

ΔE/Ω ≤ W + 4∫_p D w⁴.   (5)

4. Bounds on the excitation energy D

The kinetic part of D is D₀ = k_F²(x₊² − x₋²)/2 = 2k_F²|z|.

For the exchange part, differentiate (2) and use Gauss's theorem to turn the volume integral into one over the Fermi surface. Put x = k/k_F, α = x² + 1 + μ² and β = 2x, and let c be the cosine of the angle between k and k′. Then

π dε_x/dk = ∫₋₁¹ c dc/(α − βc) = ∫₀¹ 2βc² dc/(α² − β²c²).

This slope is positive, so D ≥ D₀ > 0. It decreases as μ grows, so its value at μ = 0 bounds it from above. With L = ln|(1 + x)/(1 − x)| that value is

(1 + x²)L/(2x²) − 1/x = L + [(1 − x²)L/(2x²) − 1/x].

The square bracket is negative for x > 1, where both its terms are negative. It is also negative for x < 1, because there L = ∫₀ˣ 2dy/(1 − y²) < 2x/(1 − x²). Hence

π dε_x/dk ≤ L ≤ ln(3/|1 − x|)   for 0 < x ≤ 2.

By the triangle inequality, x₊ − x₋ ≤ 2|z|. The function ln(3/|1 − x|) is positive here and falls with the distance from x = 1. Its integral from x₋ to x₊ is therefore at most its integral from 1 − |z| to 1 + |z|, which is 2|z|[1 + ln(3/|z|)]. Adding D₀ gives, for x₊ ≤ 2,

D ≤ (2k_F|z|/π)[C + ln(1/|z|)],   C = πk_F + 1 + ln 3.   (6)

5. The trial function and its cost

Choose R = e^(−Λ) ≤ ½ and an amplitude 0 < a ≤ ½. Set

w = aR²/|z|   for ρ < R and R² < |z| < R,   (7)

and w = 0 elsewhere. The support consists of two short cylinders, one on each side of the touching point. It lies in M, because ρ² < |z| and z² < |z|. On it w ≤ ½ and x₊ ≤ 1 + √2 R < 2, so the rotation exists and (6) holds.

Substitute |z| = Re^(−u), with 0 < u < Λ. Then |dz/z| = du and ln(1/|z|) = Λ + u. The transverse integral gives πR², and the two signs of z give a factor 2. With the abbreviation U = k_F⁴R⁶/(2π³),

K ≤ Ua² ∫₀^Λ (C + Λ + u) du = Ua²(CΛ + 3Λ²/2).   (8)

6. The exchange gain

Put b² = (z − z′)² + μ². Inserting (7) in the definition of X gives

X[w] = [k_F⁴a²R⁴/(16π⁵)] ∬ dz dz′ G(b)/|zz′|,

G(b) = ∬ d²ρ d²ρ′/(|ρ − ρ′|² + b²),

where ρ and ρ′ run over the disc of radius R.

Use polar coordinates for ρ′ centred on ρ, and let ℓ(φ) be the distance to the rim in the direction φ. The intersecting-chords theorem gives ℓ(φ)ℓ(φ + π) = R² − ρ². The integral over ρ′ is thus

½∫dφ ln(1 + ℓ²/b²) ≥ ∫dφ ln(ℓ/b) = π ln[(R² − ρ²)/b²].

The mean of ln(1 − ρ²/R²) over the disc is −1, so

G(b) ≥ π²R²[ln(R²/b²) − 1].   (9)

Now fold the integrals onto positive z and z′. Two of the four sign combinations have b² = (z − z′)² + μ², and two have b² = (z + z′)² + μ². With m = max(z, z′), the product of these two values is

(z² − z′²)² + 2μ²(z² + z′²) + μ⁴ ≤ (m² + 2μ²)².

Since ln(1 + y) ≤ y, the logarithm of the product is at most 4 ln m + 4μ²/m². The four brackets from (9) therefore add up to at least 8[ln(R/m) − ½ − μ²/m²].

In the variables u and u′ one has ln(R/m) = min(u, u′) and 1/m² = e^(2Λ) e^(2 min(u, u′)). The integrals over the square of side Λ are

∬ min(u, u′) du du′ = Λ³/3,

∬ e^(2 min(u, u′)) du du′ = (e^(2Λ) − 1 − 2Λ)/2 < e^(2Λ)/2.

Collecting the factors gives

X[w] ≥ Ua²[Λ³/3 − Λ²/2 − μ²e^(4Λ)/2].   (10)

7. The instability

Subtract (10) from (8):

W ≤ −Ua²S,   S = P − μ²e^(4Λ)/2,   (11)

P = Λ³/3 − 2Λ² − CΛ = (Λ/3)[(Λ − 3)² − s²],   s = √(9 + 3C).

For the Coulomb interaction μ = 0 and S = P. The number s is finite at every density, and any Λ > 3 + s makes P positive while satisfying R ≤ ½. Hence W < 0.

Result: for κ = 0 the triplet second variation at Q = 2k_F takes negative values at every r_s > 0, so the plane-wave HF state is not a local minimum. The gain (10) grows as Λ³ and overtakes the cost (8), which grows as Λ².

For the remaining three-dimensional results fix Λ = s + 10/3. Then

P = 2s²/9 + 7s/9 + 10/81,

S = P(1 − λ_c²/λ²),   λ_c = e^(2Λ)/(k_F√(2P)).   (12)

The instability therefore persists for every screening length λ > λ_c. This condition is sufficient; it is not claimed to be necessary.

8. The size of the energy gain

On the support of w, the bracket in (6) is at most B = C + 2Λ = s²/3 + 2s + 11/3. The integral of 1/z³ from R² to R is less than 1/(2R⁴). It follows that 4∫_p D w⁴ ≤ 2UBa⁴, and (5) becomes

ΔE/Ω ≤ U(−Sa² + 2Ba⁴).

For S > 0 the right side is smallest at a² = S/(4B). Comparing coefficients of s shows that P < B, so this amplitude satisfies a < ½. Dividing by n, the gain per electron Δ = −ΔE/N obeys

Δ ≥ Δ_min = [3k_F/(16π)] e^(−6Λ) S²/B.   (13)

An upper bound follows from (3), which gives −ΔE/Ω ≤ X[w] + X[t] with |w| and |t| at most ½. In units of k_F the support has volume below 2πR³ and diameter below 3R. The integral of 1/|p − p′|² over p′ in the support is then below 4π·3R. Therefore

Δ ≤ (1/n) · ½ · [k_F⁴/(16π⁵)] · 2πR³ · 12πR = [9k_F/(4π)] e^(−4Λ).   (14)

As r_s → 0, the difference Λ − c₀/√r_s tends to 10/3, where c₀ = √(3π) (9π/4)^(1/6) = 4.25. For κ = 0 the bounds (13) and (14) then behave as powers of r_s times exp(−6c₀/√r_s) and exp(−4c₀/√r_s). The gain of this trial determinant is positive but exponentially small at high density. By the variational principle, the lowest HF energy per electron lies at least Δ_min below that of the reference state.

9. Short-range interactions

(a) Three dimensions. For κ > 0 one has ṽ ≤ 4πλ². For any w on M, the Cauchy-Schwarz inequality gives

X[w] ≤ 4πλ² (∫_p |w|)² ≤ 4πλ² χ₀ ∫_p D₀w²,

where χ₀ = ∫_p 1/D₀ over M is the free susceptibility per spin at 2k_F, taken positive. The cross-section of M at height z has area π(2|z| − z²), so

χ₀ = [k_F³/(2π)³] · 2∫₀² π(2z − z²) dz/(2k_F²z) = k_F/(4π²).

Using D ≥ D₀ in (4),

W ≥ (1 − k_Fλ²/π) ∫_p D₀w².   (15)

For λ < λ_s = √(π/k_F), every rotation of step 2 raises the energy at second order. The instability of step 7 thus depends on the range of the interaction.

(b) One dimension. Take a contact repulsion ṽ = g > 0. Steps 2 and 3 hold with Ω a length, ∫_p = ∫dp/(2π), and M the set 0 < |p| < 2k_F. The exchange energy ε_x is constant, so D = 2k_F|p|. Choose w = η/D for p₀ < |p| < 2k_F, with η small, and w = 0 elsewhere. Then

W = η²χ(1 − gχ),   χ = ∫_p 1/D = ln(2k_F/p₀)/(2πk_F).

Here χ is χ₀(2k_F) cut off at p₀, and it diverges logarithmically as p₀ → 0. Hence W < 0 once p₀ < 2k_F exp(−2πk_F/g). In one dimension a contact repulsion of any strength suffices.

10. Numerical illustration

Take three-dimensional jellium at r_s = 4 with a Yukawa interaction of variable screening length. The constants are

k_F = 0.480 a₀⁻¹,   C = 3.606,   s = 4.452,
Λ = 7.785,   P = 7.99,   B = 19.18.

The cylinders have radius R = 4.16 × 10⁻⁴ in units of k_F. For κ = 0, the cost (8) is at most 119.0 Ua² and the gain (10) is at least 127.0 Ua², so W is negative. The two limiting screening lengths are

λ_s = 2.56 a₀,   λ_c = 3.01 × 10⁶ a₀.

At λ = 2 a₀, the factor in (15) is 1 − k_Fλ²/π = 0.389. It is positive, so the state is stable against the rotations of step 2. Between λ_s and λ_c, neither (12) nor (15) decides the sign of W. Above λ_c, equations (12) and (13) give, with the amplitude a = √(S/(4B)):

λ = 5.0 × 10⁶ a₀:   S = 5.09,   a = 0.258,   Δ_min = 2.00 × 10⁻²² E_h
λ = 2.0 × 10⁷ a₀:   S = 7.81,   a = 0.319,   Δ_min = 4.71 × 10⁻²² E_h
λ = ∞:   S = 7.99,   a = 0.323,   Δ_min = 4.93 × 10⁻²² E_h

In all three cases the spiral determinant lies below the plane-wave state, and the guaranteed gain rises with λ towards its Coulomb value.